# Abragam's trial function and the beat zeros of CaF2: test program

```python
"""
Result under test: the trial decay F(t) = exp(-a^2 t^2/2) sin(bt)/(bt) has
the dipolar moments M2 and M4 of a spin-1/2 lattice when
    b^4 = (15/2)(3 M2^2 - M4),   a^2 = M2 - b^2/3,
and its zeros are then t_n = n pi/b. For equivalent sites
    M2 = (9/4) S2,   M4 = (189/16) S2^2 - (27/4) S4 + (27/8) T,
    S2 = sum_k b_jk^2, S4 = sum_k b_jk^4, T = sum_kl b_jk^2 b_jl b_kl,
with H/hbar = sum_{j<k} b_jk (3 Iz Iz - I.I) and
    b_jk = w_d (1 - 3 cos^2 theta)/(2 r^3).
Lengths are in the F-F spacing d, angular frequencies in
w_d = (mu0/4pi) gamma^2 hbar/d^3, times in 1/w_d. The field is along z,
a cube edge.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import fftconvolve
from scipy.special import erf


def dipolar(x, y, z):
    r2 = np.asarray(x * x + y * y + z * z, dtype=float)
    safe = np.where(r2 == 0, 1.0, r2)
    return np.where(r2 == 0, 0.0, (1 - 3 * z * z / safe) / (2 * safe**1.5))


def moments_from_sums(s2, s4, tri):
    return 9 * s2 / 4, 189 * s2**2 / 16 - 27 * s4 / 4 + 27 * tri / 8


def match(m2, m4):
    b = (7.5 * (3 * m2**2 - m4)) ** 0.25
    return m2 - b**2 / 3, b


def trial(t, a2, b):
    return np.exp(-a2 * t**2 / 2) * np.sinc(b * t / np.pi)


def lattice_sums(half):
    n = np.arange(-half, half + 1)
    x, y, z = np.meshgrid(n, n, n, indexing="ij")
    c = dipolar(x, y, z)
    tri = np.sum(c**2 * fftconvolve(c, c, mode="same"))
    return np.sum(c**2), np.sum(c**4), tri


def cluster_sums(c):
    n = len(c)
    return np.sum(c**2) / n, np.sum(c**4) / n, np.sum(c**2 * (c @ c)) / n


def exact_lines(c):
    """Transition frequencies and normalized intensities by diagonalization."""
    n = len(c)
    raising = np.array([[0.0, 1.0], [0.0, 0.0]])
    up = [np.kron(np.kron(np.eye(2**j), raising), np.eye(2**(n - j - 1)))
          for j in range(n)]
    iz = [np.kron(np.kron(np.ones(2**j), [0.5, -0.5]),
                  np.ones(2**(n - j - 1))) for j in range(n)]
    ham = np.zeros((2**n, 2**n))
    for j in range(n):
        for k in range(j + 1, n):
            flip = up[j] @ up[k].T
            ham += c[j, k] * (np.diag(2 * iz[j] * iz[k])
                              - 0.5 * (flip + flip.T))
    ix = sum(u + u.T for u in up) / 2
    energy, vec = np.linalg.eigh(ham)
    weight = (vec.T @ ix @ vec) ** 2
    freq = energy[:, None] - energy[None, :]
    weight /= weight.sum()
    keep = weight > 1e-18
    return freq[keep], weight[keep]


# The fluorine sites of the fluorite cell form a simple cubic lattice
fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
fluorines = {tuple((p + s) % 4 for p in f) for f in fcc for s in (1, 3)}
assert fluorines == set(itertools.product((1, 3), repeat=3))

# Moment formulas against diagonalization of three finite spin systems
table = np.array([0.0, 1.0, -0.7, 0.4])
ring = np.array([[table[min(abs(j - k), 7 - abs(j - k))]
                  for k in range(7)] for j in range(7)])
corners = np.array(list(itertools.product((0, 1), repeat=3)))
delta = corners[:, None] - corners[None]
cube = dipolar(delta[..., 0], delta[..., 1], delta[..., 2])
plane_sites = np.array([(i, 0, k) for i in range(3) for k in range(3)])
delta = (plane_sites[:, None] - plane_sites[None] + 1) % 3 - 1
plane = dipolar(delta[..., 0], delta[..., 1], delta[..., 2])
cluster = {}
for name, c in (("ring", ring), ("cube", cube), ("plane", plane)):
    freq, weight = exact_lines(c)
    m2, m4 = moments_from_sums(*cluster_sums(c))
    assert np.isclose(np.sum(weight * freq**2), m2, rtol=1e-9)
    assert np.isclose(np.sum(weight * freq**4), m4, rtol=1e-9)
    cluster[name] = (freq, weight, m2, m4)

# Lattice sums: convergence and an explicit sum over triangles
S2, S4, T = lattice_sums(24)
M2, M4 = moments_from_sums(S2, S4, T)
M2_small, M4_small = moments_from_sums(*lattice_sums(12))
assert abs(M2_small / M2 - 1) < 1e-3 and abs(M4_small / M4 - 1) < 2e-3
sites = np.array([s for s in itertools.product(range(-6, 7), repeat=3)
                  if any(s)])
b_site = dipolar(*sites.T)
T_explicit = sum(bq**2 * np.dot(b_site, dipolar(*(sites - q).T))
                 for q, bq in zip(sites, b_site))
# The explicit sum stops at six spacings; its tail falls as distance^-3
assert abs(T_explicit - T) / S2**2 < 2e-3

# Match, then recover moments, decay and zeros from the line shape itself
ratio = M4 / M2**2
assert 1.8 < ratio < 3
a2, b = match(M2, M4)
a = np.sqrt(a2)
omega = np.linspace(-b - 12 * a, b + 12 * a, 20001)
step = omega[1] - omega[0]
shape = (erf((omega + b) / (a * 2**0.5))
         - erf((omega - b) / (a * 2**0.5))) / (4 * b)
assert np.isclose(np.sum(shape) * step, 1, rtol=1e-8)
assert np.isclose(np.sum(shape * omega**2) * step, M2, rtol=1e-7)
assert np.isclose(np.sum(shape * omega**4) * step, M4, rtol=1e-7)


def decay_from_shape(t):
    return np.sum(shape * np.cos(omega * t)) * step


for t in (0.3, 0.8, 1.1):
    assert abs(decay_from_shape(t) - trial(t, a2, b)) < 1e-8
zeros = np.arange(1, 4) * np.pi / b
for t in zeros[:2]:
    found = brentq(decay_from_shape, 0.85 * t, 1.15 * t)
    assert abs(found / t - 1) < 1e-5

# Sensitivity of the zeros to the fourth moment at fixed second moment
sensitivity = M4 / (4 * (3 * M2**2 - M4))
h = 1e-4
numeric = (np.log(match(M2, M4 * (1 + h))[1])
           - np.log(match(M2, M4 * (1 - h))[1])) / (-2 * h)
assert abs(numeric - sensitivity) < 1e-5

# Exact decay of the nine-spin plane against its own matched function
freq, weight, p2, p4 = cluster["plane"]
pa2, pb = match(p2, p4)
assert pa2 > 0


def exact_decay(t):
    return np.sum(weight * np.cos(freq * t))


short = 0.2 / np.sqrt(p2)
error_full = exact_decay(short) - trial(short, pa2, pb)
error_half = exact_decay(short / 2) - trial(short / 2, pa2, pb)
error_ratio = abs(error_full / error_half)
assert error_ratio > 55  # sixth order in time gives 64
grid = np.linspace(0, 2.6 * np.pi / pb, 250)
signal = np.array([exact_decay(t) for t in grid])
crossings = [brentq(exact_decay, grid[i], grid[i + 1])
             for i in range(len(grid) - 1) if signal[i] * signal[i + 1] < 0]

# The open cube lies below the lower bound, so no real a exists there
cube_m2, cube_m4 = cluster["cube"][2:]
cube_a2, cube_b = match(cube_m2, cube_m4)
assert cube_m4 / cube_m2**2 < 1.8 and cube_a2 < 0

# Conversion with rounded material inputs
spacing = 2.73e-10
g_fluorine = 5.26
mu_n = const.physical_constants["nuclear magneton"][0]
gamma = g_fluorine * mu_n / const.hbar
w_d = const.mu_0 / (4 * np.pi) * gamma**2 * const.hbar / spacing**3
micro = 1e6 / w_d
dip = minimize_scalar(lambda t: trial(t, a2, b),
                      bounds=(zeros[0], zeros[1]), method="bounded",
                      options={"xatol": 1e-10})

print("CaF2, field along a cube edge; w_d is the dipolar unit")
print(f"input F-F spacing d = {spacing * 1e10:.2f} angstrom")
print(f"input fluorine nuclear g factor = {g_fluorine:.2f}")
print(f"gamma = {gamma:.4e} rad/(s T)")
print(f"w_d = {w_d:.4e} rad/s")
print(f"time unit 1/w_d = {micro:.3f} microseconds")
print(f"S2 = {S2:.4f} w_d^2")
print(f"S4 = {S4:.4f} w_d^4")
print(f"T = {T:.4f} w_d^4")
print(f"T by explicit sum to 6 spacings = {T_explicit:.4f} w_d^4")
print(f"M2 = {M2:.4f} w_d^2")
print(f"M4 = {M4:.3f} w_d^4")
print(f"M4/M2^2 = {ratio:.4f} (no unit)")
print(f"relative M2 change, half-width 12 to 24 = {1-M2_small/M2:.1e}")
print(f"relative M4 change, half-width 12 to 24 = {1-M4_small/M4:.1e}")
print(f"a^2 = {a2:.4f} w_d^2")
print(f"a = {a:.4f} w_d")
print(f"b = {b:.4f} w_d")
for n, t in enumerate(zeros, 1):
    print(f"zero {n}: t = {t:.4f} /w_d = {t * micro:.2f} microseconds")
print(f"first minimum at t = {dip.x:.4f} /w_d")
print(f"F at first minimum = {dip.fun:.4f} (no unit)")
print(f"d ln t_n / d ln M4 at fixed M2 = {sensitivity:.4f} (no unit)")
print("Periodic 3x3 plane containing the field, nine spins")
print(f"plane M2 = {p2:.4f} w_d^2")
print(f"plane M4/M2^2 = {p4 / p2**2:.4f} (no unit)")
print(f"plane a = {np.sqrt(pa2):.4f} w_d, b = {pb:.4f} w_d")
print(f"error ratio on halving a short time = {error_ratio:.2f} (no unit)")
print(f"exact zeros found up to t = {grid[-1]:.4f} /w_d: {len(crossings)}")
for n, t in enumerate(crossings[:3], 1):
    matched = n * np.pi / pb
    print(f"plane zero {n}: exact {t:.4f}, matched {matched:.4f} /w_d, "
          f"matched-exact {100 * (matched / t - 1):.1f} percent")
print("Open cube of eight spins: match with real a fails")
print(f"cube M4/M2^2 = {cube_m4 / cube_m2**2:.4f} (no unit)")
print(f"cube a^2 = {cube_a2:.4f} w_d^2")
print("no test failed")
```

Output:

```
CaF2, field along a cube edge; w_d is the dipolar unit
input F-F spacing d = 2.73 angstrom
input fluorine nuclear g factor = 5.26
gamma = 2.5192e+08 rad/(s T)
w_d = 3.2895e+04 rad/s
time unit 1/w_d = 30.400 microseconds
S2 = 3.3393 w_d^2
S4 = 2.2551 w_d^4
T = 1.0168 w_d^4
T by explicit sum to 6 spacings = 1.0095 w_d^4
M2 = 7.5134 w_d^2
M4 = 119.928 w_d^4
M4/M2^2 = 2.1245 (no unit)
relative M2 change, half-width 12 to 24 = 8.1e-05
relative M4 change, half-width 12 to 24 = 2.1e-04
a^2 = 1.0957 w_d^2
a = 1.0467 w_d
b = 4.3878 w_d
zero 1: t = 0.7160 /w_d = 21.77 microseconds
zero 2: t = 1.4320 /w_d = 43.53 microseconds
zero 3: t = 2.1479 /w_d = 65.30 microseconds
first minimum at t = 0.9725 /w_d
F at first minimum = -0.1260 (no unit)
d ln t_n / d ln M4 at fixed M2 = 0.6066 (no unit)
Periodic 3x3 plane containing the field, nine spins
plane M2 = 5.6953 w_d^2
plane M4/M2^2 = 2.0949 (no unit)
plane a = 0.8655 w_d, b = 3.8521 w_d
error ratio on halving a short time = 63.73 (no unit)
exact zeros found up to t = 2.1204 /w_d: 2
plane zero 1: exact 0.8639, matched 0.8156 /w_d, matched-exact -5.6 percent
plane zero 2: exact 1.1296, matched 1.6311 /w_d, matched-exact 44.4 percent
Open cube of eight spins: match with real a fails
cube M4/M2^2 = 1.7058 (no unit)
cube a^2 = -0.1340 w_d^2
no test failed
```
